# How Minimizer Step Counts Grow with the Size of Solids and Rods: a program that tests the result

```python
# Result under test: for a harmonic solid with short-range forces the Hessian
# condition number kappa = lambda_max/lambda_min (rigid motions removed) grows
# as n^2 for cubes of n layers and as n^4 for rods of fixed thickness, and
# from random initial forces the step count grows about as kappa (steepest
# descent) or sqrt(kappa) (heavy ball). In exact arithmetic, conjugate gradients
# also finish in at most as many steps as there are distinct nonzero eigenvalues.
# Model: simple cubic lattice, spacing a = 1, equal springs k = 1 to nearest
# and face-diagonal neighbours. Eigenvalues are in units of k.
import numpy as np
from scipy import sparse
from scipy.optimize import brentq
from scipy.sparse.linalg import lsqr

DIRECTIONS = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, 1, 0), (1, -1, 0),
              (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)]
EPS = 1e-3  # required reduction of the error norm
rng = np.random.default_rng(7)


def hessian(shape, periodic):
    """Sum over bonds of the outer product of the elongation vector."""
    sites = np.indices(shape).reshape(3, -1).T
    rows, cols, vals = [], [], []
    offset = 0
    for direction in DIRECTIONS:
        d = np.array(direction)
        end = sites + d
        if periodic:
            end = end % np.array(shape)
            keep = np.ones(len(sites), dtype=bool)
        else:
            keep = np.all((end >= 0) & (end < np.array(shape)), axis=1)
        first = np.flatnonzero(keep)
        second = np.ravel_multi_index(tuple(end[keep].T), shape)
        bond = offset + np.arange(len(first))
        unit = d / np.linalg.norm(d)
        for c in range(3):
            if d[c] != 0:
                rows += [bond, bond]
                cols += [3 * second + c, 3 * first + c]
                vals += [np.full(len(bond), unit[c]),
                         np.full(len(bond), -unit[c])]
        offset += len(first)
    elongation = sparse.csr_matrix(
        (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
        shape=(offset, 3 * len(sites)))
    return (elongation.T @ elongation).tocsr()


def rigid_motions(shape, rotations):
    """Orthonormal translations and, for free bodies, rotations."""
    pos = np.indices(shape).reshape(3, -1).T.astype(float)
    pos -= pos.mean(axis=0)
    motions = [np.tile(axis, len(pos)) for axis in np.eye(3)]
    if rotations:
        motions += [np.cross(axis, pos).ravel() for axis in np.eye(3)]
    return np.linalg.qr(np.array(motions).T)[0]


def steepest_descent(H, b, exact, low, high):
    u = np.zeros_like(b)
    step_size = 2 / (low + high)
    target = EPS**2 * (exact @ exact)
    for step in range(1, 200001):
        u -= step_size * (H @ u - b)
        error = u - exact
        if error @ error <= target:
            return step
    raise RuntimeError("steepest descent did not converge")


def heavy_ball(H, b, exact, low, high):
    root = np.sqrt(high / low)
    momentum = ((root - 1) / (root + 1))**2
    step_size = 4 / (np.sqrt(high) + np.sqrt(low))**2
    u = np.zeros_like(b)
    change = np.zeros_like(b)
    target = EPS**2 * (exact @ exact)
    for step in range(1, 200001):
        change = momentum * change - step_size * (H @ u - b)
        u = u + change
        error = u - exact
        if error @ error <= target:
            return step
    raise RuntimeError("heavy ball did not converge")


def conjugate_gradient(H, b, exact, reorthogonalize=False):
    """Steps until the energy norm of the error has fallen by EPS."""
    u = np.zeros_like(b)
    r = b.copy()
    p = r.copy()
    target = EPS**2 * (exact @ (H @ exact))
    if reorthogonalize:
        basis = np.zeros((b.size, b.size))
    for step in range(1, 50001):
        if reorthogonalize:
            basis[step - 1] = r / np.linalg.norm(r)
        Hp = H @ p
        length = (r @ r) / (p @ Hp)
        u = u + length * p
        r_new = r - length * Hp
        if reorthogonalize:
            for _ in range(2):
                r_new -= basis[:step].T @ (basis[:step] @ r_new)
        error = exact - u
        if error @ (H @ error) <= target:
            return step
        p = r_new + (r_new @ r_new) / (r @ r) * p
        r = r_new
    raise RuntimeError("conjugate gradients did not converge")


def descent_estimate(kappa):
    return np.log(1 / EPS) / np.log((kappa + 1) / (kappa - 1))


X = brentq(lambda x: (1 + x) * np.exp(-x) - EPS, 1, 50)


def ball_estimate(kappa):
    return X * np.sqrt(kappa) / 2


def cg_bound(kappa):
    root = np.sqrt(kappa)
    return np.log(2 / EPS) / np.log((root + 1) / (root - 1))


print(f"error reduction eps = {EPS:.0e}; heavy-ball constant X = {X:.3f}")

# Periodic cubes: full diagonalization against the closed form
for n in (4, 6, 8):
    ev = np.linalg.eigvalsh(hessian((n, n, n), True).toarray())
    assert abs(ev[2]) < 1e-9 and ev[3] > 1e-3
    kappa = ev[-1] / ev[3]
    assert abs(ev[-1] - 12) < 1e-9
    assert abs(kappa * np.sin(np.pi / n)**2 / 3 - 1) < 1e-9
    print(f"periodic cube n={n}: lmin={ev[3]:.5f} k, "
          f"lmax={ev[-1]:.4f} k, kappa={kappa:.3f}")

# Free cubes: the layer-twist trial motion bounds the softest mode
ratios = []
for n in (4, 6, 8):
    ev = np.linalg.eigvalsh(hessian((n, n, n), False).toarray())
    assert abs(ev[5]) < 1e-9 and ev[6] > 1e-3
    bound = (1 - 1 / n) * 2 * (1 - np.cos(np.pi / n))
    ratios.append(ev[6] / bound)
    assert ev[6] <= bound + 1e-10 and ev[-1] <= 12 + 1e-9
    assert ratios[-1] > 0.6
    print(f"free cube n={n}: lmin={ev[6]:.5f} k, twist bound="
          f"{bound:.5f} k, kappa={ev[-1] / ev[6]:.2f}")
assert abs(ratios[-1] / ratios[-2] - 1) < 0.1

# Minimizers on periodic cubes, started by random forces
for n in (4, 8, 16):
    shape = (n, n, n)
    H = hessian(shape, True)
    R = rigid_motions(shape, False)
    b = rng.standard_normal(3 * n**3)
    b -= R @ (R.T @ b)
    exact = lsqr(H, b, atol=1e-12, btol=1e-12, conlim=0)[0]
    assert np.linalg.norm(H @ exact - b) < 1e-8 * np.linalg.norm(b)
    low, high = 4 * np.sin(np.pi / n)**2, 12.0
    kappa = high / low
    sd = steepest_descent(H, b, exact, low, high)
    hb = heavy_ball(H, b, exact, low, high)
    cg = conjugate_gradient(H, b, exact)
    assert 0.8 * descent_estimate(kappa) - 1 <= sd
    assert sd <= descent_estimate(kappa) + 1
    assert abs(hb - ball_estimate(kappa)) < 0.25 * ball_estimate(kappa) + 1
    assert cg <= cg_bound(kappa) + 1
    print(f"cube steps n={n}, kappa={kappa:.2f}: descent {sd} "
          f"(estimate {descent_estimate(kappa):.1f}),")
    print(f"  heavy ball {hb} (estimate {ball_estimate(kappa):.1f}), "
          f"CG {cg} (bound {cg_bound(kappa):.1f})")

# Free rods with 2 x 2 atoms in section
beta = brentq(lambda x: np.cosh(x) * np.cos(x) - 1, 4, 5)
print(f"free-rod bending root beta = {beta:.5f}")
lengths = (10, 20, 40, 80)
soft, deviations, conditions = [], [], []
for n in lengths:
    shape = (n, 2, 2)
    H = hessian(shape, False)
    ev = np.linalg.eigvalsh(H.toarray())
    R = rigid_motions(shape, True)
    assert np.max(np.abs(H @ R)) < 1e-10
    assert abs(ev[5]) < 1e-10 and ev[6] > 1e-7
    low, high = ev[6], ev[-1]
    kappa = high / low
    beam = 5 / 16 * (beta / n)**4
    soft.append(low)
    conditions.append(kappa)
    deviations.append(abs(low / beam - 1))
    assert high <= 8 + 1e-9
    if n >= 20:
        assert high > 7.8
    print(f"rod n={n}: lmin={low:.4e} k, beam formula={beam:.4e} k, "
          f"lmax={high:.4f} k, kappa={kappa:.4e}")
    b = rng.standard_normal(12 * n)
    b -= R @ (R.T @ b)
    exact = np.linalg.solve(H.toarray() + R @ R.T, b)
    exact -= R @ (R.T @ exact)
    if n <= 20:
        sd = steepest_descent(H, b, exact, low, high)
        assert 0.8 * descent_estimate(kappa) <= sd
        assert sd <= descent_estimate(kappa) + 1
        print(f"  descent {sd} steps "
              f"(estimate {descent_estimate(kappa):.0f})")
    hb = heavy_ball(H, b, exact, low, high)
    assert abs(hb / ball_estimate(kappa) - 1) < 0.25
    cg = conjugate_gradient(H, b, exact)
    cg_exact = conjugate_gradient(H, b, exact, True)
    distinct = 1 + int(np.sum(np.diff(ev[6:]) > 1e-9))
    assert cg <= cg_bound(kappa) + 1
    assert cg_exact <= distinct
    print(f"  heavy ball {hb} steps (estimate {ball_estimate(kappa):.0f})")
    print(f"  CG {cg} steps, reorthogonalized {cg_exact}; "
          f"bound {cg_bound(kappa):.0f}, distinct eigenvalues {distinct}")
    if n == 20:
        # A smooth bending load nearly reaches the largest compliance
        x = np.indices(shape).reshape(3, -1)[0] - (n - 1) / 2
        load = np.zeros((4 * n, 3))
        load[:, 1] = x**2
        load = load.ravel()
        load -= R @ (R.T @ load)
        bend = np.linalg.solve(H.toarray() + R @ R.T, load)
        compliance = np.linalg.norm(bend) / np.linalg.norm(load)
        assert 0.9 < compliance * low <= 1 + 1e-8
        spring, force = 10.0, 0.01  # eV/angstrom^2, eV/angstrom
        worst = force / (spring * low)
        smooth = force * compliance / spring

assert deviations[-1] < 0.03 and deviations[-1] < deviations[-2]
exponent = np.log(conditions[-1] / conditions[-2]) / np.log(2)
assert abs(exponent - 4) < 0.1
kappa_formula = 128 / 5 * (lengths[-1] / beta)**4
assert abs(conditions[-1] / kappa_formula - 1) < 0.04
print(f"rod exponent of kappa from n=40 to n=80: {exponent:.4f}")
print(f"beam-formula deviation at n=80: {100 * deviations[-1]:.3f} %")
print(f"chosen spring {spring:.1f} eV/A^2, force norm {force:.2f} eV/A")
print(f"rod n=20 displacement norm: worst {worst:.3f} A, "
      f"smooth load {smooth:.3f} A")

# Estimates for bodies 100 layers long
n = 100
for name, kappa in (("periodic cube", 3 / np.sin(np.pi / n)**2),
                    ("free rod", 128 / 5 * (n / beta)**4)):
    print(f"{name} n={n}: kappa={kappa:.4e}, descent "
          f"{descent_estimate(kappa):.3e} steps, "
          f"heavy ball {ball_estimate(kappa):.3e} steps")

print("all assertions hold")
```

Running it gives:

```
error reduction eps = 1e-03; heavy-ball constant X = 9.233
periodic cube n=4: lmin=2.00000 k, lmax=12.0000 k, kappa=6.000
periodic cube n=6: lmin=1.00000 k, lmax=12.0000 k, kappa=12.000
periodic cube n=8: lmin=0.58579 k, lmax=12.0000 k, kappa=20.485
free cube n=4: lmin=0.41904 k, twist bound=0.43934 k, kappa=22.92
free cube n=6: lmin=0.20635 k, twist bound=0.22329 k, kappa=52.15
free cube n=8: lmin=0.12053 k, twist bound=0.13321 k, kappa=93.53
cube steps n=4, kappa=6.00: descent 20 (estimate 20.5),
  heavy ball 10 (estimate 11.3), CG 6 (bound 8.8)
cube steps n=8, kappa=20.49: descent 62 (estimate 70.7),
  heavy ball 18 (estimate 20.9), CG 14 (bound 16.9)
cube steps n=16, kappa=78.82: descent 253 (estimate 272.2),
  heavy ball 38 (estimate 41.0), CG 27 (bound 33.6)
free-rod bending root beta = 4.73004
rod n=10: lmin=1.3574e-02 k, beam formula=1.5643e-02 k, lmax=7.8544 k, kappa=5.7862e+02
  descent 1863 steps (estimate 1998)
  heavy ball 105 steps (estimate 111)
  CG 40 steps, reorthogonalized 40; bound 91, distinct eigenvalues 79
rod n=20: lmin=9.4116e-04 k, beam formula=9.7766e-04 k, lmax=7.9631 k, kappa=8.4610e+03
  descent 29128 steps (estimate 29223)
  heavy ball 423 steps (estimate 425)
  CG 101 steps, reorthogonalized 98; bound 350, distinct eigenvalues 169
rod n=40: lmin=6.0514e-05 k, beam formula=6.1104e-05 k, lmax=7.9908 k, kappa=1.3205e+05
  heavy ball 1673 steps (estimate 1678)
  CG 223 steps, reorthogonalized 209; bound 1381, distinct eigenvalues 348
rod n=80: lmin=3.8097e-06 k, beam formula=3.8190e-06 k, lmax=7.9977 k, kappa=2.0993e+06
  heavy ball 6476 steps (estimate 6689)
  CG 490 steps, reorthogonalized 448; bound 5506, distinct eigenvalues 707
rod exponent of kappa from n=40 to n=80: 3.9908
beam-formula deviation at n=80: 0.243 %
chosen spring 10.0 eV/A^2, force norm 0.01 eV/A
rod n=20 displacement norm: worst 1.063 A, smooth load 1.043 A
periodic cube n=100: kappa=3.0406e+03, descent 1.050e+04 steps, heavy ball 2.546e+02 steps
free rod n=100: kappa=5.1142e+06, descent 1.766e+07 steps, heavy ball 1.044e+04 steps
all assertions hold
```
